# Threshold water-vapour pressure for the hydration of lanthanum oxide: a numerical check

```python
"""
Result under test: for La2O3(s) + 3 H2O(g) -> 2 La(OH)3(s) the two pure solids
coexist at the water pressure p_th = p0 * K**(-1/3), K = exp(-dG/(k T)).
dG = dH - T*dS : standard reaction free energy per La2O3 formula unit (eV)
p0 : standard pressure, 1 bar;  k : Boltzmann constant;  T : temperature (K)
The independent road is an exact canonical sum over the number of converted
oxide units in a closed vessel that holds both solids and ideal water vapour.
Thermodynamic inputs are rough typical values, not measured results.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

EV = const.e
K_EV = const.k / const.e
P0 = const.bar
TORR = const.torr
WATER_MASS = 18.015 * const.atomic_mass

T_ROOM = 298.15
DH = -3.1             # eV per La2O3, rough
DS = -4.7e-3          # eV/K per La2O3, rough
AIR_WATER = 12.0      # Torr, rough, ordinary humid room air


def reaction_free_energy(temp):
    return DH - temp * DS


def threshold(dg, temp):
    """Derived formula, in Pa."""
    equilibrium_constant = np.exp(-dg / (K_EV * temp))
    return P0 * equilibrium_constant ** (-1.0 / 3.0)


def vessel(dg, temp, volume, waters, oxides=120000):
    """Exact canonical means: vapour molecules left, oxide units converted."""
    kt = const.k * temp
    wavelength = const.h / np.sqrt(2 * np.pi * WATER_MASS * kt)
    mu_standard = -kt * np.log(kt / (P0 * wavelength**3))
    solid_change = dg * EV + 3 * mu_standard
    converted = np.arange(min(oxides, waters // 3) + 1)
    vapour = waters - 3 * converted
    log_weight = (-converted * solid_change / kt
                  + vapour * np.log(volume / wavelength**3)
                  - gammaln(vapour + 1.0))
    weight = np.exp(log_weight - log_weight.max())
    weight /= weight.sum()
    return weight @ vapour, weight @ converted


def vessel_pressure(dg, temp, volume):
    vapour, converted = vessel(dg, temp, volume, 300000)
    assert 1 < converted < 99999      # both solids are present
    return vapour * const.k * temp / volume


# Stoichiometry from element balance: columns La2O3, H2O, La(OH)3
elements = sp.Matrix([[2, 0, -1], [3, 1, -3], [0, 2, -3]])
null = elements.nullspace()
assert len(null) == 1
ratio = list(null[0] / null[0][0])
assert ratio == [1, 3, 2]

# Room-temperature threshold against the canonical sum
kt = K_EV * T_ROOM
dg = reaction_free_energy(T_ROOM)
big_k = np.exp(-dg / kt)
p_th = threshold(dg, T_ROOM)
VOLUME = 1e-12
p_sum = vessel_pressure(dg, T_ROOM, VOLUME)
assert abs(p_sum / p_th - 1) < 1e-6

# Scaling exponent from canonical pressures at different K
dg_scan = dg + np.linspace(-0.2, 0.2, 5)
p_scan = np.array([vessel_pressure(g, T_ROOM, VOLUME) for g in dg_scan])
slope = np.polyfit(-dg_scan / kt, np.log(p_scan), 1)[0]
assert abs(slope + 1 / 3) < 1e-6

# Threshold behaviour: too little water and more than enough water
n_coexist = p_sum * VOLUME / (const.k * T_ROOM)
n_half, converted_half = vessel(dg, T_ROOM, VOLUME, int(n_coexist / 2))
n_double, converted_double = vessel(dg, T_ROOM, VOLUME, int(2 * n_coexist))
assert converted_half < 1
assert abs(n_double / n_coexist - 1) < 1e-3
assert converted_double > 1000

# Temperature of use
T_HOT = 358.15
p_hot = threshold(reaction_free_energy(T_HOT), T_HOT)
p_hot_sum = vessel_pressure(reaction_free_energy(T_HOT), T_HOT, 1e-15)
assert abs(p_hot_sum / p_hot - 1) < 1e-6
t_dry = DH / (DS + 3 * K_EV * np.log(AIR_WATER * TORR / P0))
t_root = brentq(lambda t: np.log(threshold(reaction_free_energy(t), t)
                                 / (AIR_WATER * TORR)), 300, 900)
assert abs(t_dry - t_root) < 1e-6

# Neglected reaction heat capacity, assumed magnitude
DCP = 0.5e-3          # eV/K per La2O3


def heat_capacity_factor(temp):
    shift = DCP * (temp - T_ROOM - temp * np.log(temp / T_ROOM))
    enthalpy = quad(lambda t: DCP, T_ROOM, temp)[0]
    entropy = quad(lambda t: DCP / t, T_ROOM, temp)[0]
    assert abs(shift - (enthalpy - temp * entropy)) < 1e-10
    return np.exp(abs(shift) / (3 * K_EV * temp))


cp_hot = heat_capacity_factor(T_HOT)
cp_dry = heat_capacity_factor(t_dry)

# Confinement of the swelling solid by a stiff cap, solids incompressible
OXIDE_VOLUME = 0.08       # nm^3 per La2O3, rough
HYDROXIDE_VOLUME = 0.14   # nm^3 per two La(OH)3, rough
CAP_PRESSURE = 1.0        # GPa, assumed
swelling = HYDROXIDE_VOLUME - OXIDE_VOLUME
cap_cost = CAP_PRESSURE * 1e9 * swelling * 1e-27 / EV
cap_factor = np.exp(cap_cost / (3 * kt))
p_cap_sum = vessel_pressure(dg + cap_cost, T_ROOM, 1e-14)
assert abs(p_cap_sum / (p_th * cap_factor) - 1) < 1e-6

# Surface energy of a thin film, from the balance for a unit area
FILM = 3.0                # nm
GAMMA = 0.5               # J/m^2, assumed increase on hydration
gamma_ev = GAMMA * 1e-18 / EV
surface_cost = gamma_ev * OXIDE_VOLUME / FILM
surface_factor = np.exp(surface_cost / (3 * kt))
units_per_area = FILM / OXIDE_VOLUME
log_root = brentq(lambda y: units_per_area * (dg - 3 * kt * y) + gamma_ev,
                  -60, 10)
assert abs(np.exp(log_root) * P0 / (p_th * surface_factor) - 1) < 1e-8

# Error of the free energy itself
DG_ERROR = 0.1            # eV, assumed
error_factor = np.exp(DG_ERROR / (3 * kt))
p_shifted = vessel_pressure(dg + DG_ERROR, T_ROOM, VOLUME)
assert abs(p_shifted / p_sum / error_factor - 1) < 1e-6

# Oxyhydroxide LaOOH: phase of lowest free energy on a pressure grid
log_grid = np.linspace(-45, 0, 450001)


def stable_phases(delta):
    """delta: free energy of each later water minus that of the first."""
    first = (dg - 2 * delta) / 3
    energies = np.array([np.zeros_like(log_grid),
                         2 * 0.5 * (first - kt * log_grid),
                         dg - 3 * kt * log_grid])
    phase = energies.argmin(axis=0)
    changes = np.flatnonzero(np.diff(phase))
    return phase, P0 * np.exp(log_grid[changes])


DELTA = 0.3               # eV, assumed
phase, borders = stable_phases(DELTA)
p_first = p_th * np.exp(-2 * DELTA / (3 * kt))
p_second = p_th * np.exp(DELTA / (3 * kt))
assert set(phase) == {0, 1, 2} and len(borders) == 2
assert np.allclose(borders, [p_first, p_second], rtol=3e-4)  # grid spacing
assert abs(borders[0] * borders[1]**2 / p_th**3 - 1) < 1e-3
phase_direct, border_direct = stable_phases(-DELTA)
assert set(phase_direct) == {0, 2} and len(border_direct) == 1
assert abs(border_direct[0] / p_th - 1) < 3e-4

# Vapour non-ideality, leading virial term
VIRIAL = 2.0              # nm^3 per molecule, rough magnitude
virial_th = VIRIAL * 1e-27 * p_th / (const.k * T_ROOM)
virial_air = VIRIAL * 1e-27 * AIR_WATER * TORR / (const.k * T_ROOM)

# Driving force in humid air
air_ratio = AIR_WATER * TORR / p_th
air_drive = dg - 3 * kt * np.log(AIR_WATER * TORR / P0)
assert air_drive < 0
assert abs(air_drive + 3 * kt * np.log(air_ratio)) < 1e-10

print("stoichiometry La2O3 : H2O : La(OH)3 =", ratio)
print(f"temperature = {T_ROOM:.2f} K")
print(f"kT = {kt:.6f} eV")
print(f"standard pressure = {P0 / TORR:.2f} Torr")
print(f"input dH (rough) = {DH:.1f} eV per La2O3")
print(f"input dS (rough) = {DS * 1e3:.1f} meV/K per La2O3")
print(f"-T dS = {-T_ROOM * DS:.4f} eV")
print(f"dG = {dg:.4f} eV per La2O3")
print(f"-dG/kT = ln K = {-dg / kt:.3f}")
print(f"K (three waters) = {big_k:.3e}")
print(f"K (per La(OH)3) = {np.sqrt(big_k):.3e}")
print(f"K^(-1/3) = {big_k ** (-1 / 3):.3e}")
print(f"threshold, formula = {p_th / TORR:.3e} Torr")
print(f"threshold, formula = {p_th:.3e} Pa")
print(f"threshold, canonical sum = {p_sum / TORR:.3e} Torr")
print(f"relative difference = {abs(p_sum / p_th - 1):.1e}")
print(f"fitted exponent of K = {slope:.6f}")
print(f"vessel: vapour molecules at coexistence = {n_coexist:.1f}")
print(f"half that water: mean units converted = {converted_half:.3f}")
print(f"twice that water: mean units converted = {converted_double:.1f}")
print(f"twice that water: vapour molecules left = {n_double:.1f}")
print(f"water in humid air (rough) = {AIR_WATER:.0f} Torr")
print(f"humid air / threshold = {air_ratio:.2e}")
print(f"reaction free energy in humid air = {air_drive:.3f} eV")
print(f"threshold at {T_HOT:.2f} K = {p_hot / TORR:.2e} Torr")
print(f"oxide/hydroxide balance in humid air (LaOOH left out) = {t_dry:.0f} K")
print(f"assumed dG error = {DG_ERROR:.1f} eV")
print(f"  factor on threshold = {error_factor:.2f}")
print(f"volumes (rough) = {OXIDE_VOLUME}, {HYDROXIDE_VOLUME} nm^3")
print(f"assumed cap pressure = {CAP_PRESSURE:.1f} GPa")
print(f"  cost = {cap_cost:.3f} eV, factor = {cap_factor:.0f}")
print(f"film = {FILM:.0f} nm, assumed surface term = {GAMMA} J/m^2")
print(f"  cost = {surface_cost:.3f} eV, factor = {surface_factor:.2f}")
print(f"assumed LaOOH step difference = {DELTA:.1f} eV")
print(f"  La2O3 to LaOOH at {p_first / TORR:.2e} Torr")
print(f"  LaOOH to La(OH)3 at {p_second / TORR:.2e} Torr")
print(f"  second border / threshold = {p_second / p_th:.1f}")
print(f"assumed heat capacity change (threshold falls if positive) = {DCP * 1e3:.1f} meV/K")
print(f"  factor at {T_HOT:.2f} K = {cp_hot:.3f}")
print(f"  factor at {t_dry:.0f} K = {cp_dry:.3f}")
print(f"virial magnitude (rough) = {VIRIAL:.0f} nm^3")
print(f"  non-ideality at threshold = {virial_th:.1e}")
print(f"  non-ideality in humid air = {virial_air:.1e}")
print("checks complete")
```

Printed output:

```
stoichiometry La2O3 : H2O : La(OH)3 = [1, 3, 2]
temperature = 298.15 K
kT = 0.025693 eV
standard pressure = 750.06 Torr
input dH (rough) = -3.1 eV per La2O3
input dS (rough) = -4.7 meV/K per La2O3
-T dS = 1.4013 eV
dG = -1.6987 eV per La2O3
-dG/kT = ln K = 66.116
K (three waters) = 5.175e+28
K (per La(OH)3) = 2.275e+14
K^(-1/3) = 2.684e-10
threshold, formula = 2.013e-07 Torr
threshold, formula = 2.684e-05 Pa
threshold, canonical sum = 2.013e-07 Torr
relative difference = 6.4e-13
fitted exponent of K = -0.333333
vessel: vapour molecules at coexistence = 6519.1
half that water: mean units converted = 0.142
twice that water: mean units converted = 2173.0
twice that water: vapour molecules left = 6519.1
water in humid air (rough) = 12 Torr
humid air / threshold = 5.96e+07
reaction free energy in humid air = -1.380 eV
threshold at 358.15 K = 1.70e-04 Torr
oxide/hydroxide balance in humid air (LaOOH left out) = 537 K
assumed dG error = 0.1 eV
  factor on threshold = 3.66
volumes (rough) = 0.08, 0.14 nm^3
assumed cap pressure = 1.0 GPa
  cost = 0.374 eV, factor = 129
film = 3 nm, assumed surface term = 0.5 J/m^2
  cost = 0.083 eV, factor = 2.94
assumed LaOOH step difference = 0.3 eV
  La2O3 to LaOOH at 8.38e-11 Torr
  LaOOH to La(OH)3 at 9.87e-06 Torr
  second border / threshold = 49.0
assumed heat capacity change (threshold falls if positive) = 0.5 meV/K
  factor at 358.15 K = 1.031
  factor at 537 K = 1.321
virial magnitude (rough) = 2 nm^3
  non-ideality at threshold = 1.3e-11
  non-ideality in humid air = 7.8e-04
checks complete
```
